# The reaction-path Hamiltonian and its vibrationally adiabatic limit: test program

```python
# Reaction-path Hamiltonian (Hartree units, mass-weighted coordinates x = a(s) + sum_k Q_k L_k(s)):
#   H = Pi^2/(2 eta^2) + V0 + sum (P_k^2 + w_k^2 Q_k^2)/2,  Pi = p - sum B_kl Q_k P_l,
#   eta = 1 + sum Q_k BF_k,  B_kl = L_k'.L_l,  BF_k = L_k'.a',  kappa^2 = sum BF_k^2.
# Quantum form (measure ds dQ, D = i Pi) adds -kappa^2/(8eta^2)+D^2eta/(4eta^3)-5(D eta)^2/(8eta^4).
# Adiabatic limit for quanta n_k, remainder fourth order in 1/l at fixed p and w_k, where l is the
# shortest length over which the path, its frame, V0 and w_k change:
#   H_eff = p muinv p/2 + V0 + sum (n_k+1/2) w_k + U - sum W_k W_k/w_k, W_k = p BF_k/sqrt(2w_k) p
# with muinv and U given by adiabatic_terms. Also tested: coupling formulas, J=0 correction.
import numpy as np, sympy as sp
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh, LinearOperator
from scipy.constants import physical_constants
CM = physical_constants['hartree-inverse meter relationship'][0]/100

def adiabatic_terms(n, w, dw, BF, B12):
    K = range(len(n))
    t = dict(m_curv=sum(3*BF[k]**2*(n[k]+.5)/w[k] for k in K),
             m_str=-sum(dw[k]**2*(2*n[k]+1)/(8*w[k]**3) for k in K),
             u_curv=-sum(BF[k]**2 for k in K)/8,
             u_str=sum((dw[k]/w[k])**2*(n[k]**2+n[k]+1)/16 for k in K),
             p4=sum(BF[k]**2/(2*w[k]**2) for k in K), m_mix=0*w[0], u_mix=0*w[0])
    if len(n) == 2:
        a, b = w
        t['u_mix'] = .5*B12**2*((n[0]+.5)*(n[1]+.5)*(a/b+b/a)-.5)
        t['m_mix'] = -B12**2/(2*a*b)*((a-b)**2*(n[0]+n[1]+1)/(a+b)+(a+b)**2*(n[1]-n[0])/(a-b))
    return t

def ho_ops(N, w):            # Q, exact Q^2, P, exact P^2/2 in an oscillator basis
    a = np.diag(np.sqrt(np.arange(1, N+2)), 1)
    Q = (a+a.T)/np.sqrt(2*w); P = 1j*np.sqrt(w/2)*(a.T-a)
    return Q[:N, :N], (Q@Q)[:N, :N], P[:N, :N], (P@P).real[:N, :N]/2

def ho_dvr(N, w):
    Q, _, _, T = ho_ops(N, w)
    x, U = eigh(Q); U = U*np.sign(U[0])
    return x, U.T@T@U, U[0]

NG = 512; TH = 2*np.pi*np.arange(NG)/NG
def fmat(f, M):              # plane-wave matrix of an even periodic function sampled on TH
    c = np.fft.fft(f+0*TH).real/NG; m = np.arange(-M, M+1)
    return c[(m[:, None]-m[None, :]) % NG]

# ---- twisted space curve: metric and Cartesian Laplacian against the path formulas
s, q1, q2, x, y, z = sp.symbols('s q1 q2 x y z')
ph, th, al = 0.3+0.7*s+0.4*s**2, 0.2+0.5*s-0.3*s**2, 0.1+0.9*s+0.25*s**2
tv = sp.Matrix([sp.cos(ph)*sp.cos(th), sp.sin(ph)*sp.cos(th), sp.sin(th)])
n1 = sp.Matrix([-sp.sin(ph), sp.cos(ph), 0])
n2 = sp.Matrix([-sp.cos(ph)*sp.sin(th), -sp.sin(ph)*sp.sin(th), sp.cos(th)])
L1, L2 = sp.cos(al)*n1+sp.sin(al)*n2, -sp.sin(al)*n1+sp.cos(al)*n2
av = sp.zeros(3, 1)
for k in range(4):           # Taylor polynomial of a(s), exact for the derivatives needed at s=0
    av += tv.diff(s, k).xreplace({s: sp.Integer(0)})*s**(k+1)/sp.factorial(k+1)
X = av+q1*L1+q2*L2
b12 = L1.diff(s).dot(L2); bf = [L1.diff(s).dot(tv), L2.diff(s).dot(tv)]
eta = 1+q1*bf[0]+q2*bf[1]
pt = {s: sp.Integer(0), q1: sp.Float(0.3), q2: sp.Float(-0.2)}
num = lambda e: float(sp.sympify(e).xreplace(pt))
J = np.array([[num(X[i].diff(u)) for u in (s, q1, q2)] for i in range(3)])
pv = np.array([0.7, -0.4, 1.1]); e0 = num(eta)
T_def = .5*pv@np.linalg.inv(J.T@J)@pv
T_rph = .5*(pv[0]-num(b12)*(0.3*pv[2]+0.2*pv[1]))**2/e0**2+.5*(pv[1]**2+pv[2]**2)
assert abs(T_def-T_rph) < 1e-12 and abs(abs(np.linalg.det(J))-e0) < 1e-12
psi = sp.exp(0.4*x-0.3*y+0.6*z)*(1+x*y+z**2)
onpath = {x: X[0], y: X[1], z: X[2]}
lap = (psi.diff(x, 2)+psi.diff(y, 2)+psi.diff(z, 2)).xreplace(onpath)
phi = sp.sqrt(eta)*psi.xreplace(onpath)
D = lambda f: f.diff(s)-b12*(q1*f.diff(q2)-q2*f.diff(q1))
cov = lambda b: [b[0].diff(s)-b12*b[1], b[1].diff(s)+b12*b[0]]
c1 = cov(bf); c2 = cov(c1)
Ups = (-(num(bf[0])**2+num(bf[1])**2)/(8*e0**2)+num(q1*c2[0]+q2*c2[1])/(4*e0**3)
       - 5*num(q1*c1[0]+q2*c1[1])**2/(8*e0**4))
Q_rph = -.5*(num(D(D(phi)/eta**2))+num(phi.diff(q1, 2))+num(phi.diff(q2, 2)))+Ups*num(phi)
Q_def = -.5*np.sqrt(e0)*num(lap)
assert abs(Q_rph-Q_def) < 1e-10 and abs(Ups) > 1e-3
print(f"curve: eta {e0:.6f}, T metric {T_def:.10f}, T path {T_rph:.10f} (model units)")
print(f"curve: T phi Cartesian {Q_def:.10f}, path {Q_rph:.10f}, pseudopot {Ups:.6f}")

# ---- four-atom spring model away from equilibrium
sm = np.sqrt(np.array([1., 2., 3., 4.]))
pairs = [(0,1,1.0,1.5), (0,2,1.7,1.6), (0,3,2.3,1.4), (1,2,3.1,2.2), (1,3,0.8,2.0), (2,3,4.0,2.4)]
def pot(xm):
    R = xm.reshape(4, 3)/sm[:, None]; V = 0.; g = np.zeros((4, 3)); F = np.zeros((4, 3, 4, 3))
    for i, j, kk, r0 in pairs:
        d = R[i]-R[j]; r = np.linalg.norm(d); u = d/r; uu = np.outer(u, u)
        V += .5*kk*(r-r0)**2; g[i] += kk*(r-r0)*u; g[j] -= kk*(r-r0)*u
        h = kk*(uu+(1-r0/r)*(np.eye(3)-uu))
        F[i, :, i, :] += h; F[j, :, j, :] += h; F[i, :, j, :] -= h; F[j, :, i, :] -= h
    w = np.repeat(sm, 3)
    return V, g.ravel()/w, F.reshape(12, 12)/np.outer(w, w)
rot = lambda xm: np.array([np.cross(e, xm.reshape(4, 3)).ravel() for e in np.eye(3)]).T
trans = np.kron(sm[:, None], np.eye(3))
xsum = lambda a, b: np.cross(a.reshape(4, 3), b.reshape(4, 3)).sum(0)
def tang(xm):
    g = pot(xm)[1]; return -g/np.linalg.norm(g)
def frame(xm):
    N = np.linalg.svd(np.column_stack([trans, rot(xm), tang(xm)]))[0][:, 7:]
    w2, U = eigh(N.T@pot(xm)[2]@N); return w2, N@U
def rk4(xm, h):
    k1 = tang(xm); k2 = tang(xm+h/2*k1); k3 = tang(xm+h/2*k2); k4 = tang(xm+h*k3)
    return xm+h/6*(k1+2*k2+2*k3+k4)
R0 = np.array([[.1, 0, .9], [1.5, .2, -.2], [-.8, 1.3, 0], [-.7, -1.2, -.3]])
R0 -= (sm[:, None]**2*R0).sum(0)/(sm**2).sum()
a0 = (R0*sm[:, None]).ravel(); V0, g0, F0 = pot(a0); v = tang(a0); dV = g0@v
w2, L = frame(a0); h = 1e-4
assert np.abs(rot(a0).T@v).max() < 1e-12
Lp, Lm = [(lambda A: A*np.sign(np.sum(A*L, 0)))(frame(rk4(a0, u))[1]) for u in (h, -h)]
dL = (Lp-Lm)/(2*h); Bfd = dL.T@L; BFfd = dL.T@v
Iinv = np.linalg.inv(rot(a0).T@rot(a0)); C = np.array([xsum(L[:, k], v) for k in range(5)]).T
BFf = -L.T@F0@v/dV
V3 = L.T@(pot(a0+h*v)[2]-pot(a0-h*v)[2])@L/(2*h)
den = w2[:, None]-w2[None, :]+np.eye(5)
Bf = (V3-2*dV*(np.outer(BFf, BFf)+C.T@Iinv@C))/den*(1-np.eye(5))
Bnorot = (V3-2*dV*np.outer(BFf, BFf))/den*(1-np.eye(5))
assert np.abs(BFf-BFfd).max() < 1e-5 and np.abs(Bf-Bfd).max() < 1e-5*(1+np.abs(Bf).max())
assert np.abs(Bnorot-Bfd).max() > 100*np.abs(Bf-Bfd).max()
print(f"4 atoms: max error BF {np.abs(BFf-BFfd).max():.1e}, B_kl {np.abs(Bf-Bfd).max():.1e},"
      f" B_kl without c term {np.abs(Bnorot-Bfd).max():.1e}")
res = []
for lam in (0.004, 0.002):
    Qv = lam*np.array([1., -.7, .5, .9, -1.2]); yv = a0+L@Qv
    Y = np.column_stack([v+dL@Qv, L]); Ry = rot(yv)
    Gex = np.linalg.inv(Y.T@(np.eye(12)-Ry@np.linalg.solve(Ry.T@Ry, Ry.T))@Y)
    u = np.concatenate([[1.], -Bfd.T@Qv])/(1+Qv@BFfd)
    Gm = np.outer(u, u)+np.diag([0.]+[1.]*5); c = C@Qv
    jm = np.column_stack([2*c]+[xsum(L@Qv, L[:, l]) for l in range(5)])
    Mc = jm.T@Iinv@jm; Mc[0, 0] -= c@Iinv@c
    res.append((np.linalg.norm(Gex-Gm), np.linalg.norm(Gex-Gm-Mc), abs(pot(yv)[0]-V0-.5*w2@Qv**2)))
r = np.array(res[0])/np.array(res[1])
assert 3.5 < r[0] < 4.5 and 6.5 < r[1] < 9.5 and 6.5 < r[2] < 9.5 and res[1][1] < .1*res[1][0]
print(f"4 atoms, halving Q: J=0 defect /{r[0]:.2f}, after correction /{r[1]:.2f}, V rest /{r[2]:.2f}")

# ---- ring (curvature only), polar radial equation, w = 1, p = 0.5
xr, Tr, _ = ho_dvr(40, 1.); p = .5
for n in (0, 1):
    err = []
    for R in (40., 80.):
        E = eigh(Tr+np.diag(.5*xr**2+((p*R)**2-.25)/(2*(R+xr)**2)), eigvals_only=True)[n]
        t = adiabatic_terms([n], [1.], [0.], [1/R], 0)
        err.append(E-(n+.5+.5*p*p*(1+t['m_curv'])+t['u_curv']-t['p4']*p**4))
    assert 13 < err[0]/err[1] < 19
    print(f"ring n={n}: errors {err[0]:.3e} {err[1]:.3e}, ratio {err[0]/err[1]:.2f}")
# ---- twisted straight guide (mode-mode coupling only), p = 0.8
N = 14; wa, wb, p = 1., .62, .8
Qa, _, Pa, _ = ho_ops(N, wa); Qb, _, Pb, _ = ho_ops(N, wb)
Lz = np.kron(Qa, Pb)-np.kron(Pa, Qb); lev = np.arange(N)+.5
H0 = np.diag(np.add.outer(wa*lev, wb*lev).ravel())
errs = {}
for tau in (.04, .02):
    Pi = p*np.eye(N*N)-tau*Lz; E, U = eigh(H0+.5*Pi@Pi)
    for n in ((0, 0), (1, 0), (0, 2)):
        t = adiabatic_terms(n, [wa, wb], [0., 0.], [0., 0.], tau); i = n[0]*N+n[1]
        errs.setdefault(n, []).append(E[np.argmax(abs(U[i]))]-(H0[i, i]+.5*p*p*(1+t['m_mix'])+t['u_mix']))
for n, e in errs.items():
    assert 12 < e[0]/e[1] < 20
    print(f"twist n={n}: errors {e[0]:.3e} {e[1]:.3e}, ratio {e[0]/e[1]:.2f}")
# ---- straight guide, w(s) = 1 + 0.2 cos(0.1 s), Bloch shift 0.03
M = 40; pk = .1*(np.arange(-M, M+1)+.3); ws = 1+.2*np.cos(TH); dws = -.02*np.sin(TH)
_, Q2, _, Tq = ho_ops(20, 1.)
for n, lo, hi in ((0, .9, 1.5), (1, 2.0, 2.5)):
    sel = np.ix_(range(n, 20, 2), range(n, 20, 2))
    Ex = eigh(np.kron(np.diag(pk**2/2), np.eye(10))+np.kron(np.eye(2*M+1), Tq[sel])
              + .5*np.kron(fmat(ws**2, M), Q2[sel]), eigvals_only=True)
    t = adiabatic_terms([n], [ws], [dws], [0*TH], 0); Vm = fmat((n+.5)*ws+t['u_str'], M)
    E1 = eigh(np.diag(pk**2/2)+Vm, eigvals_only=True)
    E2 = eigh(.5*np.outer(pk, pk)*fmat(1+t['m_str'], M)+Vm, eigvals_only=True)
    ii = np.where((E2 > lo) & (E2 < hi))[0]
    ratio = np.max(abs(E2[ii]-Ex[ii])/abs(E1[ii]-Ex[ii]))
    assert len(ii) > 3 and ratio < .15
    print(f"modulated n={n}: max error diagonal {abs(E1[ii]-Ex[ii]).max():.2e},"
          f" with mass term {abs(E2[ii]-Ex[ii]).max():.2e}")

# ---- worked example: double well on a circle with two rotating transverse modes
R, Vb, w10, w20, mod = 60., .005, .015, .008, .2
def model(t):
    a = 1-np.cos(t)
    return (Vb*(2*np.cos(t)-1)**2, [w10*(1-mod*(np.cos(t)-.5)), w20*(1+mod*(np.cos(t)-.5))],
            [w10*mod*np.sin(t)/R, -w20*mod*np.sin(t)/R], [np.cos(a)/R, -np.sin(a)/R], np.sin(t)/R, a)
def exact(nt, nq, odd):      # cylindrical coordinates, u = sqrt(r) psi
    t = (np.arange(nt)+.5)*np.pi/nt; m = np.arange(nt)+odd
    Cm = np.sqrt(2/nt)*(np.sin if odd else np.cos)(np.outer(m, t)); Cm[-1 if odd else 0] /= np.sqrt(2)
    M2 = Cm.T@(m[:, None]**2*Cm); xq, T, gq = ho_dvr(nq, .011)
    Vp, w, _, _, _, a = model(t[:, None, None]); rho, zz = xq[None, :, None], xq[None, None, :]
    Q1, Q2_ = np.cos(a)*rho+np.sin(a)*zz, -np.sin(a)*rho+np.cos(a)*zz
    cen = 1/(2*(R+rho)**2); Vt = Vp+.5*w[0]**2*Q1**2+.5*w[1]**2*Q2_**2-cen/4
    def mv(f):
        f = f.reshape(nt, nq, nq)
        return ((M2@f.reshape(nt, -1)).reshape(f.shape)*cen+np.matmul(T, f)+f@T+Vt*f).ravel()
    st = np.einsum('i,j,k', np.exp(-5*(t-np.pi/3)**2), gq, gq).ravel()
    E, U = eigsh(LinearOperator((st.size,)*2, matvec=mv, dtype=float), k=1, which='SA',
                 v0=st, ncv=60, tol=1e-10)
    f0 = U[:, 0].reshape(nt, nq, nq)[0]
    return E[0], np.sum(f0**2*Q1[0])/np.sum(f0**2), t[0]
Es = [exact(24, 12, o)[0] for o in (0, 1)]
(Ee, Qmean, t0), (Eo, _, _) = exact(28, 14, 0), exact(28, 14, 1)
dex = Eo-Ee
assert abs((Es[1]-Es[0])/dex-1) < 1e-3 and abs(Es[0]-Ee) < 1e-8
print(f"model: R {R} me^1/2 bohr, Vb {Vb} Eh, w1 {w10} Eh, w2 {w20} Eh, modulation {mod}")
print(f"minima at s = +-{R*np.pi/3:.3f} me^1/2 bohr, well frequency of V0 {np.sqrt(6*Vb)/R:.6f} Eh")
Vaq = []
for name, t in (("saddle", 0.), ("minimum", np.pi/3)):
    Vp, w, dw, BF, B12, a = model(t); u = adiabatic_terms([0, 0], w, dw, BF, B12); Vaq.append(Vp+sum(w)/2)
    print(f"{name}: w1 {w[0]:.5f} w2 {w[1]:.5f} Va {Vaq[-1]:.6f} Eh, alpha {a:.3f} rad")
    print(f"  BF1 {BF[0]:.6f} BF2 {BF[1]:.6f} B12 {B12:.6f} (me^1/2 bohr)^-1")
    print(f"  muinv-1: curvature {u['m_curv']:.5f} mixing {u['m_mix']:.2e} stretch {u['m_str']:.2e}")
    print(f"  U: curvature {u['u_curv']:.3e} mixing {u['u_mix']:.3e} stretch {u['u_str']:.3e} Eh")
    print(f"  p^4 coefficient {u['p4']:.4f} Eh^-1")
print(f"Va(saddle)-Va(path minimum) {Vaq[0]-Vaq[1]:.6f} Eh = {(Vaq[0]-Vaq[1])*CM:.1f} cm^-1")
M = 40; m = np.arange(-M, M+1); pm = m/R; pp = np.outer(pm, pm)
Vp, w, dw, BF, B12, a = model(TH); u = adiabatic_terms([0, 0], w, dw, BF, B12)
Va = Vp+(w[0]+w[1])/2; Ut = u['u_curv']+u['u_mix']+u['u_str']
solve = lambda mu, V: eigh(.5*pp*fmat(mu, M)+fmat(V, M), subset_by_index=[0, 1])
lv = {"bare V0": solve(1., Vp)[0], "zeroth order": solve(1., Va)[0],
      "diagonal": solve(1+u['m_curv'], Va+Ut)[0]}
E2, F2 = solve(1+u['m_curv']+u['m_mix']+u['m_str'], Va+Ut)
lv["plus mass terms"] = E2.copy()
for k in (0, 1):
    WF = (pp*fmat(BF[k]/np.sqrt(2*w[k]), M))@F2
    E2 = E2-np.sum(WF*(fmat(1/w[k], M)@WF), 0)
lv["second order"] = E2; lv["exact 3D"] = np.array([Ee, Eo])
for k, E in lv.items():
    d = E[1]-E[0]
    print(f"{k}: E0 {E[0]:.8f} Eh, splitting {d:.4e} Eh = {d*CM:.4f} cm^-1, ratio to exact {d/dex:.4f}")
rel = lambda k: (lv[k][1]-lv[k][0])/dex-1
assert rel("zeroth order") < 0 and rel("second order") > rel("plus mass terms")
assert abs(rel("second order")) < .04 and abs(rel("second order")) < .35*abs(rel("zeroth order"))
assert abs(E2[0]-Ee) < 6e-6
print(f"E0 error: zeroth {lv['zeroth order'][0]-Ee:.2e} Eh, second order {E2[0]-Ee:.2e} Eh")
p2 = np.sum(pm**2*F2[:, 0]*np.cos(m*t0))/np.sum(F2[:, 0]*np.cos(m*t0))
_, w, _, BF, _, _ = model(t0); Qpred = BF[0]*p2/w[0]**2
assert Qmean < 0 and abs(Qmean/Qpred-1) < .3
print(f"near saddle, theta {t0:.4f} rad: local p^2 {p2:.6f} Eh, kappa^2/w1 {1/(R*R*w[0]):.4f}")
print(f"  <Q1> predicted {Qpred:.3f}, exact {Qmean:.3f} me^1/2 bohr")
print("tests ok")
```

Output:

```
curve: eta 0.866042, T metric 0.8141984976, T path 0.8141984976 (model units)
curve: T phi Cartesian -0.9371321180, path -0.9371321180, pseudopot -0.137083
4 atoms: max error BF 3.7e-09, B_kl 7.2e-09, B_kl without c term 4.6e-02
4 atoms, halving Q: J=0 defect /4.00, after correction /8.01, V rest /7.99
ring n=0: errors 5.656e-08 3.530e-09, ratio 16.02
ring n=1: errors 4.694e-07 2.929e-08, ratio 16.02
twist n=(0, 0): errors 7.705e-08 4.829e-09, ratio 15.95
twist n=(1, 0): errors -2.283e-05 -1.443e-06, ratio 15.82
twist n=(0, 2): errors 9.391e-05 5.986e-06, ratio 15.69
modulated n=0: max error diagonal 2.51e-05, with mass term 3.90e-08
modulated n=1: max error diagonal 7.59e-05, with mass term 7.85e-08
model: R 60.0 me^1/2 bohr, Vb 0.005 Eh, w1 0.015 Eh, w2 0.008 Eh, modulation 0.2
minima at s = +-62.832 me^1/2 bohr, well frequency of V0 0.002887 Eh
saddle: w1 0.01350 w2 0.00880 Va 0.016150 Eh, alpha 0.000 rad
  BF1 0.016667 BF2 -0.000000 B12 0.000000 (me^1/2 bohr)^-1
  muinv-1: curvature 0.03086 mixing -0.00e+00 stretch -0.00e+00
  U: curvature -3.472e-05 mixing 0.000e+00 stretch 0.000e+00 Eh
  p^4 coefficient 0.7621 Eh^-1
minimum: w1 0.01500 w2 0.00800 Va 0.011500 Eh, alpha 0.500 rad
  BF1 0.014626 BF2 -0.007990 B12 0.014434 (me^1/2 bohr)^-1
  muinv-1: curvature 0.03336 mixing -1.85e-03 stretch -2.00e-04
  U: curvature -3.472e-05 mixing 1.063e-05 stretch 1.042e-06 Eh
  p^4 coefficient 0.9742 Eh^-1
Va(saddle)-Va(path minimum) 0.004650 Eh = 1020.6 cm^-1
bare V0: E0 0.00137757 Eh, splitting 4.4127e-06 Eh = 0.9685 cm^-1, ratio to exact 0.5786
zeroth order: E0 0.01285011 Eh, splitting 6.5644e-06 Eh = 1.4407 cm^-1, ratio to exact 0.8607
diagonal: E0 0.01284847 Eh, splitting 7.5667e-06 Eh = 1.6607 cm^-1, ratio to exact 0.9921
plus mass terms: E0 0.01284709 Eh, splitting 7.5422e-06 Eh = 1.6553 cm^-1, ratio to exact 0.9889
second order: E0 0.01284124 Eh, splitting 7.5560e-06 Eh = 1.6584 cm^-1, ratio to exact 0.9907
exact 3D: E0 0.01284110 Eh, splitting 7.6268e-06 Eh = 1.6739 cm^-1, ratio to exact 1.0000
E0 error: zeroth 9.01e-06 Eh, second order 1.46e-07 Eh
near saddle, theta 0.0561 rad: local p^2 -0.006282 Eh, kappa^2/w1 0.0206
  <Q1> predicted -0.574, exact -0.554 me^1/2 bohr
tests ok
```
